The SLH series product and the cascaded master equation

Premises and statement

On the symbols. Set ħ = 1 and work in a frame rotating at a carrier frequency ω₀. A bus carries one field in one direction. Its input operator obeys [b(t), b†(t′)] = δ(t − t′), so b†b is a photon flux. A component on the bus is a triple G = (S, L, H). The number S = e^(iφ) is the phase factor that the field acquires in front of the component, L is the operator through which the component couples to the bus, and H is its Hamiltonian. The sign of L is fixed by writing the interaction as i(Lb† − L†b).

On the pair. System 1 lies upstream of system 2. The operators L₁, H₁ act on one factor of a tensor product and L₂, H₂ on the other. The propagation phase between the systems is counted in S₂. The bus starts in vacuum, uncorrelated with the systems.

On what is to be shown. In the limit of zero travel time between them, the two systems act as one component, the series product

G₂ ◁ G₁ = (S₂S₁, L₂ + S₂L₁, H₁ + H₂ + H₁₂),
H₁₂ = (L₂†S₂L₁ − L₁†S₂*L₂)/(2i).   (1)

With D[L]ρ = LρL† − ½(L†Lρ + ρL†L), their joint density matrix obeys the cascaded master equation

dρ/dt = −i[H₁ + H₂, ρ] + D[L₁]ρ + D[L₂]ρ + S₂[L₁ρ, L₂†] + S₂*[L₂, ρL₁†],   (2)

and the reduced state of system 1 evolves independently of system 2.

On the rings. Model each of two Si rings as one mode aⱼ that couples to the forward direction of the bus and has no other loss:

Lⱼ = √κⱼ aⱼ,   Hⱼ = Δⱼ aⱼ†aⱼ,   [aⱼ, aⱼ†] = 1.

Here κⱼ is a constant energy decay rate and Δⱼ is the detuning from ω₀. Ring 1 starts with one photon and ring 2 starts empty. For identical rings, the probability P₂ of finding the photon in ring 2 will be shown to peak at 4/e².

Route A. Multiplying the propagators of one time slice

Where the Itô table comes from. Cut the incoming field into slices of duration dt. Let dB be the integral of b over a slice and dΛ the integral of b†b. Bring a product of two such increments to normal order. The normally ordered part has matrix elements of order dt² between coherent states of bounded amplitude, so its sum over a finite time vanishes as dt → 0. The commutators remain:

dB dB† = dt,   dB dΛ = dB,   dΛ dB† = dB†,   dΛ dΛ = dΛ.   (3)

All other products of increments, including those with dt, are zero. Operators of different slices commute.

Why S stands beside L† and not beside L. A slice first receives its phase and then meets the system. By (3) every positive power of dΛ equals dΛ, so the first operation is

exp(iφ dΛ) = 1 + (S − 1)dΛ.

In the second operation the quadratic term of the exponential contributes −½L†L dB dB†, and higher terms vanish:

exp(L dB† − L†dB − iH dt) = 1 + L dB† − L†dB − K dt,
K = iH + ½L†L.

Multiply the two, with the phase on the right. The one surviving cross term is −L†(S − 1)dB dΛ = −L†(S − 1)dB. The propagator for the slice is therefore 1 + dV, with

dV = (S − 1)dΛ + L dB† − L†S dB − K dt.   (4)

An absorbed photon has passed the phase element and an emitted photon has not. From any propagator of the form (4) one reads off S, L and H = (K − K†)/(2i).

What "feeding into" means. The same slice meets system 1 and then system 2 before the next slice arrives. The joint propagator is

(1 + dV₂)(1 + dV₁) = 1 + dV₁ + dV₂ + dV₂dV₁.

The last term is of first order, since each of the four entries of (3) contributes to it:

dV₂dV₁ = (S₂ − 1)(S₁ − 1)dΛ + (S₂ − 1)L₁ dB† − L₂†S₂(S₁ − 1)dB − L₂†S₂L₁ dt.

Collect the coefficients of the four increments in the joint propagator:

dΛ:   S₂S₁ − 1
dB†:   L₂ + S₂L₁
dB:   −(L₁†S₁ + L₂†S₂S₁)
dt:   −(K₁ + K₂ + L₂†S₂L₁)

Why four coefficients fit into three entries. The first two lines give S = S₂S₁ and L = L₂ + S₂L₁. The third line must then equal −L†S, and it does because S₂*S₂ = 1. The fourth gives

K = K₁ + K₂ + A,   A = L₂†S₂L₁.   (5)

Its Hermitian part is ½(L₁†L₁ + L₂†L₂ + A + A†), which equals ½L†L as (4) requires. Its anti-Hermitian part gives H = H₁ + H₂ + (A − A†)/(2i). This proves (1).

How the master equation follows. Count the photons in each slice after it has passed both systems. The slice enters in the vacuum |0⟩, and its normalised one-photon state is dB†|0⟩/√dt. By (4), the operator applied to the systems is 1 − K dt when there is no count and L√dt when there is one. Averaging over the two outcomes gives

dρ/dt = −Kρ − ρK† + LρL† = −i[H, ρ] + D[L]ρ.   (6)

Insert (5) and L = L₂ + S₂L₁. The terms that contain operators of both systems are

S₂(L₁ρL₂† − L₂†L₁ρ) + S₂*(L₂ρL₁† − ρL₁†L₂).

These are the two commutators in (2), and the remaining terms are those of the separate systems.

Where the reverse coupling goes. The Hamiltonian H₁₂ contains both A, which moves an excitation from ring 1 to ring 2, and A†, which moves it back. In K, however, iH₁₂ supplies ½(A − A†) and the damping term supplies ½(A + A†). The forward parts add and the backward parts cancel.

Why system 1 is unaffected. For any joint operator Z and any operator Y of system 2, the partial trace Tr₂[Z, Y] is zero. This removes both cross terms of (2) and the term in H₂. It also removes D[L₂]ρ, which equals ½[L₂ρ, L₂†] + ½[L₂, ρL₂†]. Thus ρ₁ = Tr₂ρ obeys

dρ₁/dt = −i[H₁, ρ₁] + D[L₁]ρ₁.   (7)

This holds for any initial joint state of the two systems, with ρ₁ understood as the average over the counting record.

Why two amplitudes suffice for the rings. Write |n₁n₂⟩ for the photon numbers. A count takes the one-photon state to |00⟩, which is stationary and adds nothing to P₂. Before the count, the unnormalised state c₁|10⟩ + c₂|01⟩ evolves with the generator −K. Its squared norm is the probability of no count, so P₂ = |c₂|² without renormalisation. For identical rings choose ω₀ at their resonance. Then (5) gives

dc₁/dt = −½κc₁,   dc₂/dt = −½κc₂ − S₂κc₁.

With c₁(0) = 1 and c₂(0) = 0, the first equation gives c₁ = e^(−κt/2). The second then says that c₂e^(κt/2) has the constant derivative −S₂κ. Hence

c₂ = −S₂κt e^(−κt/2),   P₂ = (κt)² e^(−κt).   (8)

The derivative of P₂ is proportional to κt(2 − κt), so the maximum lies at κt = 2 and equals 4/e², or 54.1 percent.

Where the rest of the probability is. The probability density for a count is

κ|c₂ + S₂c₁|² = κ(1 − κt)² e^(−κt).

It vanishes at κt = 1, where the two emission amplitudes cancel. Its integral up to κt = 2 is 1 − 5/e². At the peak, the photon has therefore left along the bus with probability 32.3 percent, and it is still in ring 1 with probability 1/e², or 13.5 percent.

Route B. Solving for the field along the bus

The starting Hamiltonian. Measure position by the travel time z, the distance divided by the group velocity. The field obeys [β(z), β†(z′)] = δ(z − z′), and the systems sit at z₁ and z₂ = z₁ + τ, with τ > 0. Take

H_tot = H₁ + H₂ + ∫β†(−i∂/∂z − u)β dz + i Σⱼ (Lⱼβ†(zⱼ) − Lⱼ†β(zⱼ)).

The real function u(z) produces the phases. Its integral is φ₁ upstream of z₁ and φ₂ between z₁ and z₂, and it vanishes at the coupling points and beyond z₂. All operators below are Heisenberg operators.

Where the order of the systems comes from. The field equation is

∂β/∂t + ∂β/∂z = iuβ + Σⱼ Lⱼ δ(z − zⱼ).

Follow a characteristic, z − t = constant. The field is multiplied by exp(i∫u dz) as it travels, and it jumps by Lⱼ at zⱼ. Call fⱼ the field just upstream of zⱼ and b_out the field just downstream of z₂. Then

f₁(t) = S₁b(t),
f₂(t) = S₂(S₁b(t − τ) + L₁(t − τ)),
b_out(t) = f₂(t) + L₂(t).   (9)

The input b(t) is the initial field β(z₁ − t) up to a numerical phase, so it annihilates the initial state. The second line holds for t ≥ τ. At earlier times f₂ consists of the initial field between the systems, which also annihilates that state.

Which value of a discontinuous field the system feels. Replace the delta function by a narrow profile w(z) of unit area, with running integral W(z). In the limit of zero width, the field inside the profile is fⱼ + LⱼW. The system couples to its average with weight w, and ∫wW dz = ∫W dW = ½ for any shape. Therefore

β(zⱼ) = fⱼ + ½Lⱼ.

Why the operator order must be chosen first. For any operator X of the two systems, the Heisenberg equation is

dX/dt = i[H₁ + H₂, X] + Σⱼ (β†(zⱼ)[X, Lⱼ] + [Lⱼ†, X]β(zⱼ)).

The whole field β(zⱼ) commutes with system operators at equal times, but its two parts need not do so separately. Keep β† on the left and β on the right, and then substitute. With the abbreviation

D†[L]X = ½L†[X, L] + ½[L†, X]L,

the result is

dX/dt = i[H₁ + H₂, X] + Σⱼ (D†[Lⱼ]X + fⱼ†[X, Lⱼ] + [Lⱼ†, X]fⱼ).   (10)

The same steps for a single component (S, L, H) give

dX/dt = i[H, X] + D†[L]X + b†S*[X, L] + [L†, X]Sb,
b_out = Sb + L.   (11)

The task is to bring (9) and (10) into the form (11).

How S and L are identified. Let τ → 0 and write M = S₂L₁. The output becomes b_out = S₂S₁b + L₂ + M, which fixes S = S₂S₁ and L = L₂ + M. The terms of (10) that contain b are

[L₁†, X]S₁b + [L₂†, X]S₂S₁b = [L†, X]Sb.

This agrees with (11), and the terms with b† agree in the same way.

Why a Hamiltonian term is left over. The part M of f₂ contributes to (10) the drive

M†[X, L₂] + [L₂†, X]M.

The expression D†[L₂ + M]X in (11) contains D†[L₂]X, then D†[M]X = D†[L₁]X, and the cross terms

½(M†[X, L₂] + [L₂†, X]M + L₂†[X, M] + [M†, X]L₂).

Subtract these cross terms from the drive. When the commutators are written out, the products M†XL₂ and L₂†XM cancel in pairs, leaving

½[L₂†M − M†L₂, X] = i[H₁₂, X].

So (10) has the form (11) with H = H₁ + H₂ + H₁₂. This proves (1) again.

How the vacuum average gives the master equation. In (10), with τ → 0, b stands on the far right and b† on the far left, so their terms have zero expectation. Write ⟨X⟩ = Tr(Xρ) and move X to the front of each product by cyclic permutation. Then D†[Lⱼ]X turns into D[Lⱼ]ρ, and the drive turns into [L₂, ρM†] + [Mρ, L₂†]. Since X is arbitrary, (2) follows.

Why one-way action needs no limit. If X belongs to system 1, it commutes with H₂ and L₂ at equal times, so every term of (10) with index 2 vanishes. The remaining field f₁ = S₁b contains no operator of system 2. The equations of system 1 close for any τ, and their vacuum average is (7).

The rings with the delay kept. Put X = aⱼ in (10) and define γⱼ = ½κⱼ + iΔⱼ:

daⱼ/dt = −γⱼaⱼ − √κⱼ fⱼ.

These equations are linear. Hence aⱼ(t) is gⱼ(t)a₁(0) plus terms in a₂(0) and the initial field, and those further terms annihilate the initial state. It follows that P₂ = |g₂|². Laplace transformation with variable s, using (9), gives 1/(s + γ₁) for g₁ and

−S₂√(κ₁κ₂) e^(−sτ)/((s + γ₁)(s + γ₂))

for g₂. Thus g₂ vanishes before t = τ. Afterwards, with T = t − τ, it is the convolution

g₂ = −S₂ ∫₀ᵀ (√κ₂ e^(−γ₂(T − t′))) (√κ₁ e^(−γ₁t′)) dt′.   (12)

For identical rings the integrand is independent of t′, and P₂ = (κT)² e^(−κT). The peak is again 4/e², reached at t = τ + 2/κ.

Why identical rings do not transfer the whole photon. Equation (12) is the overlap of two pulses of unit norm. The emitted pulse starts at t′ = 0 and decays. The pulse that ring 2 accepts rises and ends at t′ = T. By the Cauchy–Schwarz inequality, unit overlap would require the two to be proportional, which a decaying and a rising exponential are not.

Whether unequal rings do better. The modulus of the integral in (12) is at most the integral of the modulus, which is its value at zero detuning. For that case put r = κ₂/κ₁ and x = κ₁T:

|g₂| = 2√r (e^(−x/2) − e^(−rx/2))/(r − 1).

The derivative vanishes at x = 2 ln r/(r − 1). There, with y = ½ ln r,

P₂ = 4r^(−(r + 1)/(r − 1)) = 4 exp(−2y coth y).

Since tanh|y| ≤ |y|, we have y coth y ≥ 1, with equality in the limit r → 1. So 4/e² bounds the transfer for all constant rates and detunings.

The scales for a model pair. Assume a vacuum wavelength of 1550 nm, a ring lifetime 1/κ = 100 ps, a spacing of 0.1 mm and a bus group index of 4. The photon energy, 0.800 eV, lies below the Si band gap of 1.12 eV at 300 K (compiled value, Wing 2021), and the model omits absorption. The delay is τ = 1.33 ps, so κτ = 0.0133. In this model ring 2 reaches its peak at t = 201.3 ps.

What each route assumes

Route A. It starts from independent time slices, which expresses a coupling that does not depend on frequency. The order of the systems and the zero travel time are put in through the product (1 + dV₂)(1 + dV₁). The proof of (1) uses the table (3) and |S₂| = 1, and it does not use the vacuum input. The vacuum enters with the two counting operators that lead to (6). These operators also supply the state conditioned on the counting record.

Route B. It starts from a Hamiltonian with one direction of propagation, a linear dispersion extended over all frequencies, and point couplings of rotating-wave form. The order of the systems follows from the characteristics. The limit τ → 0 is used for (1) and (2), while (7) and the peak value 4/e² hold at any delay. Because H is identified through a commutator, this route fixes it up to an additive constant, which drops out of (2).

What the zero-delay premise costs. For identical rings, Route B gives the curve (8) shifted by τ, so the two results differ at any time by at most τ times the largest slope of that curve. The slope κ(2x − x²)e^(−x), with x = κt, has its extrema at x = 2 ± √2, and the larger magnitude is at 2 − √2. The difference in P₂ is therefore at most 2(√2 − 1)e^(√2 − 2)κτ, which is 0.0062 for the model pair.

What both share. The independence of system 1 rests on separate tensor factors and on a bus with no return path. The master equation rests on a vacuum input that is initially uncorrelated with the systems. The bound 4/e² rests in addition on linear modes with constant couplings and detunings, with one photon initially in ring 1 and none in ring 2.